**Clamped permittivity and convertible energy of a piezoelectric rod**

For a linear, lossless rod with compliance $s$ at fixed field, piezoelectric coefficient $d$ and stress-free permittivity $\varepsilon_f$, the length-clamped permittivity is $\varepsilon_f(1-k^2)$ with $k^2=d^2/(s\varepsilon_f)$. The program asserts this law for a Landau ferroelectric whose coefficients come from finite differences about the polar state; it finds 0.6000 free, 0.4750 clamped and $k^2=0.2083$. For rough BaTiO₃ ceramic values it integrates the work at both ports and asserts that a held discharge followed by a shorted contraction converts the fraction $k^2=0.2665$, as does the reverse cycle. On 3000 random delivery paths that never feed either port, the mechanical fraction stays below $k^2$, with a largest value of 0.2580, and a slow stepwise path reaches 0.2661. A path that borrows mechanical work is shown to convert the whole store. The program also asserts the dielectric-loss formula and the open-circuit resonance formula, and it prints the sizes of several neglected effects from rough inputs.

## Numerical verification

```python
"""
Result under test, for a one-dimensional linear piezoelectric rod:
    eps_clamped = eps_free * (1 - k2),   k2 = d**2 / (s * eps_free),
and k2 is the largest fraction of the energy stored by charging the free rod
that can leave as mechanical work when neither port is fed during delivery.
Symbols: T stress, S strain, E field, D displacement;
    S = s*T + d*E,   D = d*T + eps_free*E
s compliance at fixed E, d piezoelectric coefficient, eps permittivity.
SI units inside; the Landau model is dimensionless.
Material inputs are rough typical values for poled BaTiO3 ceramic.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import fsolve


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---------- Landau ferroelectric: responses from finite differences ----------
# F = -P^2/2 + P^4/4 + c*S^2/2 - q*S*P^2 ;  D = background*E + P
stiff, q, background = 2.0, 0.5, 0.1


def landau_free(field, stress):
    def balance(x):
        P, S = x
        return [-P + P**3 - 2*q*S*P - field, stiff*S - q*P**2 - stress]
    P, S = fsolve(balance, [1.15, 0.33], xtol=1e-12)
    assert np.max(np.abs(balance([P, S]))) < 1e-10
    return np.array([S, background*field + P])


def landau_clamped(field, strain):
    def balance(x):
        return -x + x**3 - 2*q*strain*x - field
    P = fsolve(balance, [1.15], xtol=1e-12)
    assert np.max(np.abs(balance(P))) < 1e-10
    return background*field + P[0]


step = 1e-3
by_field = (landau_free(step, 0) - landau_free(-step, 0)) / (2*step)
by_stress = (landau_free(0, step) - landau_free(0, -step)) / (2*step)
rest_strain = landau_free(0, 0)[0]
landau_eps_clamped = (landau_clamped(step, rest_strain)
                      - landau_clamped(-step, rest_strain)) / (2*step)
landau_d, landau_eps_free = by_field
landau_s = by_stress[0]
landau_k2 = landau_d**2 / (landau_s * landau_eps_free)
assert close(by_stress[1], landau_d, 1e-5)       # the two d's agree
assert close(landau_eps_clamped, landau_eps_free*(1 - landau_k2), 1e-5)

# ---------- BaTiO3 ceramic rod: rough inputs ----------
d = 190e-12
s = 9e-12
eps_free = 1700 * epsilon_0
E0 = 1e5
length = 10e-3
k2 = d**2 / (s * eps_free)
response = np.array([[s, d], [d, eps_free]])     # (T, E) -> (S, D)
K = np.linalg.inv(response)                      # (S, D) -> (T, E)
assert np.all(np.linalg.eigvalsh(K) > 0) and 0 < k2 < 1
eps_clamped = eps_free * (1 - k2)
s_open = s * (1 - k2)
# A held length with imposed field: solve for the clamp stress, then find D.
clamp_stress = np.linalg.solve([[s]], [-d*E0])[0]
assert close((response @ [clamp_stress, E0])[1] / E0, eps_clamped, 1e-10)
assert close(1 / K[0, 0], s_open, 1e-10)         # S/T at D = 0


def work_in(*states):
    """Work fed into (mechanical, electrical) port along straight segments."""
    x = np.array(states)
    force = x @ K.T
    return (0.5*(force[1:] + force[:-1]) * np.diff(x, axis=0)).sum(axis=0)


empty = np.zeros(2)
charged = response @ [0, E0]
stored = work_in(empty, charged).sum()
assert close(stored, eps_free*E0**2/2, 1e-10)
S0, D0 = charged
# hold S0, discharge until E = 0
held = np.array([S0, -K[1, 0]*S0/K[1, 1]])
blocking_stress = (K @ held)[0]
electric_out = -work_in(charged, held)[1]
mechanical_out = -work_in(held, empty)[0]        # released at E = 0
assert abs(work_in(held, empty)[1]) < 1e-10*stored
assert close(electric_out / stored, 1 - k2, 1e-9)
assert close(mechanical_out / stored, k2, 1e-9)
assert close(blocking_stress, d*E0/s, 1e-9)
# release on open circuit instead
open_end = np.array([-K[0, 1]*held[1]/K[0, 0], held[1]])
open_release = -work_in(held, open_end)[0]
assert close(open_release / stored, k2*(1 - k2), 1e-9)
# feeding allowed: stretch at fixed D until E = 0, then release at E = 0
stretched = np.array([-K[1, 1]*D0/K[1, 0], D0])
lent_work = work_in(charged, stretched)[0]
fed_total = -work_in(charged, stretched, empty)
assert close(fed_total[0], stored, 1e-9)
assert abs(fed_total[1]) < 1e-9*stored
# reverse conversion: load shorted, unload open, discharge at T = 0
loaded = response @ [blocking_stress, 0]
unloaded = np.array([-K[0, 1]*loaded[1]/K[0, 0], loaded[1]])
reverse_fraction = (-work_in(unloaded, empty)[1]
                    / work_in(empty, loaded).sum())
assert close(reverse_fraction, k2, 1e-9)


# ---------- delivery paths on which neither port is ever fed ----------
def delivered_mechanical(electric_part, mechanical_part):
    """Relax the ports in turn by given parts of the way to zero force."""
    S = np.full(electric_part.shape[1], S0)
    D = np.full(electric_part.shape[1], D0)
    total = np.zeros_like(S)
    for re, rm in zip(electric_part, mechanical_part):
        E = K[1, 0]*S + K[1, 1]*D
        dD = -re*E/K[1, 1]
        assert np.all(-(E + K[1, 1]*dD/2)*dD >= 0)
        D = D + dD
        T = K[0, 0]*S + K[0, 1]*D
        dS = -rm*T/K[0, 0]
        out = -(T + K[0, 0]*dS/2)*dS
        assert np.all(out >= 0)
        total += out
        S = S + dS
    return total / stored


rng = np.random.default_rng(4)
paths, turns = 3000, 200
power = rng.uniform(1, 6, paths)
random_fraction = delivered_mechanical(
    rng.random((turns, paths))**(1/power), rng.random((turns, paths))**power)
assert random_fraction.max() <= k2*(1 + 1e-10)
slow_fraction = delivered_mechanical(
    np.ones((3000, 1)), np.full((3000, 1), 0.01))[0]
assert slow_fraction <= k2*(1 + 1e-10) and close(slow_fraction, k2, 0.01)

# ---------- sizes of neglected effects (rough inputs) ----------
# full clamping in three dimensions
d31, s12 = -80e-12, -3e-12
compliance = np.full((3, 3), s12) + (s - s12)*np.eye(3)
d_vector = np.array([d31, d31, d])
eps_full = eps_free - d_vector @ np.linalg.solve(compliance, d_vector)
assert 0 < eps_full < eps_clamped
# dielectric loss for a field swing 0 -> E0 -> 0
loss_tangent = 0.02
delta = np.arctan(loss_tangent)
phase = np.linspace(0, 2*np.pi, 4001)
E_t = E0/2*(1 - np.cos(phase))
D_t = eps_free*E0/2*(1 - np.cos(phase - delta))
loss = np.sum(0.5*(E_t[1:] + E_t[:-1])*np.diff(D_t)) / stored
assert close(loss, np.pi/2*np.sin(delta), 1e-4)
# domain walls raise d and eps by the same assumed share
wall_rise = 0.05
k2_walls = (d*(1 + wall_rise))**2 / (s*eps_free*(1 + wall_rise))
# isothermal against adiabatic permittivity
temperature, pyro, heat_capacity = 300.0, 2e-4, 3e6
thermal = np.array([[heat_capacity/temperature, pyro], [pyro, eps_free]])
adiabatic_drop = 1 - 1/np.linalg.inv(thermal)[1, 1]/eps_free
# lowest length resonance on open circuit, from a chain of masses
density, cells = 5700.0, 200
h = length/cells
chain = 2*np.eye(cells+1) - np.eye(cells+1, k=1) - np.eye(cells+1, k=-1)
chain[0, 0] = chain[-1, -1] = 1
mass = np.full(cells+1, density*h)
mass[[0, -1]] /= 2
dynamic = K[0, 0]/h*chain/np.sqrt(np.outer(mass, mass))
resonance = np.sqrt(np.linalg.eigvalsh(dynamic)[1])/(2*np.pi)
assert close(resonance, 1/(2*length*np.sqrt(density*s_open)), 1e-3)
resistivity = 1e10
leak_time = resistivity*eps_free
coercive, strength = 5e5, 50e6
lower_transition, curie = 278.0, 393.0
assert lower_transition < temperature < curie

# ---------- output ----------
print("LANDAU MODEL (dimensionless)")
print(f"stiffness, coupling q, background: {stiff}, {q}, {background}")
print(f"eps free      {landau_eps_free:.4f}")
print(f"eps clamped   {landau_eps_clamped:.4f}")
print(f"d             {landau_d:.4f}")
print(f"s             {landau_s:.4f}")
print(f"k2            {landau_k2:.4f}")
print("BaTiO3 CERAMIC ROD (rough inputs)")
print(f"d                         {d*1e12:.0f} pC/N")
print(f"s at fixed E              {s*1e12:.1f} 1/TPa")
print(f"eps free / eps0           {eps_free/epsilon_0:.0f}")
print(f"field E0                  {E0/1e5:.1f} kV/cm")
print(f"rod length                {length*1e3:.0f} mm")
print(f"k2                        {k2:.4f}")
print(f"k                         {np.sqrt(k2):.3f}")
print(f"eps clamped / eps0        {eps_clamped/epsilon_0:.0f}")
print(f"s on open circuit         {s_open*1e12:.2f} 1/TPa")
print(f"free strain S0            {S0*1e6:.1f} ppm")
print(f"displacement D0           {D0*100:.4f} uC/cm2")
print(f"D after held discharge    {held[1]*100:.4f} uC/cm2")
print(f"blocking stress           {blocking_stress/1e6:.2f} MPa")
print(f"stored energy W           {stored:.2f} J/m3")
print(f"electrical output         {electric_out:.2f} J/m3")
print(f"mechanical output         {mechanical_out:.2f} J/m3")
print(f"open-circuit release      {open_release:.2f} J/m3")
print(f"reverse fraction          {reverse_fraction:.4f}")
print("DELIVERY PATHS")
print(f"random paths tried        {paths}")
print(f"smallest mech. fraction   {random_fraction.min():.4f}")
print(f"largest mech. fraction    {random_fraction.max():.4f}")
print(f"slow path mech. fraction  {slow_fraction:.4f}")
print(f"fed path: work lent       {lent_work:.1f} J/m3")
print(f"fed path: net mech. out   {fed_total[0]:.2f} J/m3")
print(f"fed path: peak stress     {(K @ stretched)[0]/1e6:.2f} MPa")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"d31, s12                  {d31*1e12:.0f} pC/N, {s12*1e12:.0f} 1/TPa")
print(f"fully clamped eps / eps0  {eps_full/epsilon_0:.0f}")
print(f"loss tangent              {loss_tangent:.2f}")
print(f"loss per swing / W        {100*loss:.1f} %")
print(f"assumed wall rise         {100*wall_rise:.0f} %")
print(f"k2 with wall rise         {k2_walls:.4f}")
print(f"pyroelectric coefficient  {pyro*1e6:.0f} uC/(m2 K)")
print(f"heat capacity             {heat_capacity/1e6:.0f} MJ/(m3 K)")
print(f"adiabatic drop of eps     {100*adiabatic_drop:.3f} %")
print(f"coercive field            {coercive/1e5:.0f} kV/cm")
print(f"E0 / coercive field       {E0/coercive:.2f}")
print(f"tensile strength          {strength/1e6:.0f} MPa")
print(f"blocking / strength       {blocking_stress/strength:.3f}")
print(f"temperature of use        {temperature:.0f} K")
print(f"transitions below, above  {lower_transition:.0f}, {curie:.0f} K")
print(f"density                   {density:.0f} kg/m3")
print(f"open-circuit resonance    {resonance/1e3:.0f} kHz")
print(f"resistivity               {resistivity:.0e} ohm m")
print(f"leakage time              {leak_time:.0f} s")
print("tests ok")
```

Printed output:

```
LANDAU MODEL (dimensionless)
stiffness, coupling q, background: 2.0, 0.5, 0.1
eps free      0.6000
eps clamped   0.4750
d             0.2887
s             0.6667
k2            0.2083
BaTiO3 CERAMIC ROD (rough inputs)
d                         190 pC/N
s at fixed E              9.0 1/TPa
eps free / eps0           1700
field E0                  1.0 kV/cm
rod length                10 mm
k2                        0.2665
k                         0.516
eps clamped / eps0        1247
s on open circuit         6.60 1/TPa
free strain S0            19.0 ppm
displacement D0           0.1505 uC/cm2
D after held discharge    0.0401 uC/cm2
blocking stress           2.11 MPa
stored energy W           75.26 J/m3
electrical output         55.21 J/m3
mechanical output         20.06 J/m3
open-circuit release      14.71 J/m3
reverse fraction          0.2665
DELIVERY PATHS
random paths tried        3000
smallest mech. fraction   0.0875
largest mech. fraction    0.2580
slow path mech. fraction  0.2661
fed path: work lent       207.2 J/m3
fed path: net mech. out   75.26 J/m3
fed path: peak stress     7.92 MPa
NEGLECTED EFFECTS (rough inputs)
d31, s12                  -80 pC/N, -3 1/TPa
fully clamped eps / eps0  1231
loss tangent              0.02
loss per swing / W        3.1 %
assumed wall rise         5 %
k2 with wall rise         0.2798
pyroelectric coefficient  200 uC/(m2 K)
heat capacity             3 MJ/(m3 K)
adiabatic drop of eps     0.027 %
coercive field            5 kV/cm
E0 / coercive field       0.20
tensile strength          50 MPa
blocking / strength       0.042
temperature of use        300 K
transitions below, above  278, 393 K
density                   5700 kg/m3
open-circuit resonance    258 kHz
resistivity               1e+10 ohm m
leakage time              151 s
tests ok
```
